# Sheath Expansion in Plasma Implantation After a Voltage Step: a program that tests the result

```python
"""
Result under test: after a voltage step -V0 on a planar target in a plasma,
    s(t) = s0 * (1 + 2*omega_pi*t/3)**(1/3),
when the Child-law ion flux equals the ions uncovered by the moving sheath edge.
Symbols: s sheath thickness, s0 ion-matrix thickness, n0 plasma density at the
edge, M ion mass, omega_pi ion plasma frequency, u0 = sqrt(2 V0/M).
Atomic units (e = m_e = hbar = 4 pi eps0 = 1) are used unless a name says otherwise.
Independent check: ion sheets moved by Newton's law in their own space-charge
field, with a sharp electron edge and a prescribed target voltage.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---------- unit conversions ----------
bohr_m = const.physical_constants["atomic unit of length"][0]
time_s = const.physical_constants["atomic unit of time"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bohr_cm = bohr_m * 100
time_us = time_s * 1e6

# ---------- inputs: rough typical values for nitrogen plasma implantation ----------
voltage_kV = 20.0
density_cm3 = 1.0e10
ion_mass_u = 28.0            # N2+
electron_temp_eV = 2.0
pulse_us = 2.0
rise_us = 0.2
pressure_mTorr = 0.2
gas_temp_K = 300.0
cross_section_A2 = 30.0      # rough charge-exchange cross-section
secondary_yield = 3.0        # rough electrons per ion

V0 = voltage_kV * 1e3 / hartree_eV
n0 = density_cm3 * bohr_cm**3
M = ion_mass_u * const.atomic_mass / const.electron_mass
Te = electron_temp_eV / hartree_eV
pulse = pulse_us / time_us

# ---------- derived formulas ----------
s0 = np.sqrt(V0 / (2 * np.pi * n0))
omega_pi = np.sqrt(4 * np.pi * n0 / M)
u0 = np.sqrt(2 * V0 / M)
u_bohm = np.sqrt(Te / M)


def child_flux(s):
    return np.sqrt(2 / M) * V0**1.5 / (9 * np.pi * s**2)


def growth(tau):
    """Thickness in units of s0 at tau = omega_pi * t."""
    return (1 + 2 * tau / 3) ** (1 / 3)


# ---------- test: matrix sheath from a finite-difference Poisson solution ----------
cells = 200
h = s0 / cells
lap = (np.diag(-2 * np.ones(cells - 1)) + np.diag(np.ones(cells - 2), 1)
       + np.diag(np.ones(cells - 2), -1))
rhs = -4 * np.pi * n0 * h**2 * np.ones(cells - 1)
rhs[0] += V0                 # target potential is -V0, edge potential is 0
phi = np.concatenate(([-V0], np.linalg.solve(lap, rhs), [0.0]))
slope_edge = (3 * phi[-1] - 4 * phi[-2] + phi[-3]) / (2 * h)
slope_wall = (-3 * phi[0] + 4 * phi[1] - phi[2]) / (2 * h)
assert abs(slope_edge / slope_wall) < 1e-6

# ---------- test: Child coefficient by shooting psi'' = K/sqrt(psi) ----------
seed = 1e-10                 # small start value; relative error of order sqrt(seed)


def end_mismatch(K):
    sol = solve_ivp(lambda y, p: [p[1], K / np.sqrt(p[0])], (0, 1), [seed, 0.0],
                    rtol=1e-9, atol=1e-13)
    return sol.y[0, -1] - 1


K_shoot = brentq(end_mismatch, 0.2, 0.9, xtol=1e-9)
K_formula = 4 * np.pi * child_flux(s0) * s0**2 * np.sqrt(M / 2) / V0**1.5
assert abs(K_shoot / K_formula - 1) < 1e-4

# ---------- test: flux balance integrated numerically ----------
tau_pulse = omega_pi * pulse


def integrate_balance(bohm_speed):
    def rate(tau, y):
        return (child_flux(y * s0) / n0 - bohm_speed) / (s0 * omega_pi)
    return solve_ivp(rate, (0, tau_pulse), [1.0], rtol=1e-9, atol=1e-11).y[0, -1]


s_balance = integrate_balance(0.0)
s_with_bohm = integrate_balance(u_bohm)
assert abs(s_balance / growth(tau_pulse) - 1) < 1e-6
assert s_with_bohm < s_balance


# ---------- moving ion sheets: lengths in s0, times in 1/omega_pi ----------
def move_sheets(tau_end, tau_rise=0.0, spacing=0.001, step=0.01):
    start = (np.arange(int(1.2 * growth(tau_end) / spacing)) + 0.5) * spacing
    x = start.copy()
    v = np.zeros_like(x)
    count = int(round(tau_end / step))
    edge = np.empty(count + 1)
    for k in range(count + 1):
        volt = 1.0 if tau_rise == 0 else min(1.0, k * step / tau_rise)
        shift = np.sum(start - np.maximum(x, 0)) * spacing
        edge[k] = np.sqrt(volt + 2 * shift)      # first moment fixes the voltage
        if k < count:
            v -= step * np.maximum(edge[k] - start, 0)
            x += step * v
    assert np.all(np.diff(x) > 0)                # ions never overtake
    assert edge[-1] < start[-1]                  # grid reaches beyond the edge
    first_left = np.interp(0.0, x, start)        # start point of ion now at wall
    impact = -np.interp(0.0, x, v)               # in units of u0
    return np.arange(count + 1) * step, edge, first_left, impact


tau_long = 300.0
taus, edge, first_left, impact_speed = move_sheets(tau_long)
deviation = edge / growth(taus) - 1
worst = np.argmax(np.abs(deviation))
half = len(taus) // 2
late_rate = (edge[-1]**3 - edge[half]**3) / (taus[-1] - taus[half])
content_ratio = (edge[-1] - first_left) / (2 / (3 * edge[-1]))
assert abs(deviation[worst]) < 0.12              # matrix ions are not yet Child flow
assert abs(deviation[-1]) < 0.025                # remaining quasi-static error
assert abs(deviation[-1]) < abs(np.interp(10.0, taus, deviation))
assert abs(late_rate / (2 / 3) - 1) < 0.02
assert abs(content_ratio - 1) < 0.05
assert abs(impact_speed - 1) < 0.05

# ---------- example: pulse end, step and finite rise ----------
_, edge_step, left_step, _ = move_sheets(tau_pulse)
_, edge_rise, _, _ = move_sheets(tau_pulse, tau_rise=omega_pi * rise_us / time_us)
s_end = s0 * growth(tau_pulse)
fluence_formula = n0 * (s_end - 2 * s0**2 / (3 * s_end)) / bohr_cm**2
fluence_sheets = n0 * s0 * left_step / bohr_cm**2
assert abs(fluence_formula / fluence_sheets - 1) < 0.08

to_mA_cm2 = const.e * 1e3 / (bohr_cm**2 * time_s)
speed_km_s = bohr_m / time_s / 1e3
s_stop = s0 * np.sqrt(2 * u0 / (9 * u_bohm))
t_stop_us = 1.5 * ((s_stop / s0)**3 - 1) / omega_pi * time_us
edge_speed_end = child_flux(s_end) / n0
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_temp_K)
free_path_cm = 100 / (gas_density * cross_section_A2 * 1e-20)
collided = 1 - np.exp(-s_end * bohr_cm / free_path_cm)
debye = np.sqrt(Te / (4 * np.pi * n0))
omega_pe = np.sqrt(4 * np.pi * n0)

print("INPUTS (rough typical values)")
print(f"target voltage V0 = {voltage_kV:.1f} kV")
print(f"plasma density n0 = {density_cm3:.1e} cm^-3")
print(f"ion mass (N2+) = {ion_mass_u:.1f} u")
print(f"electron temperature = {electron_temp_eV:.1f} eV")
print(f"pulse length = {pulse_us:.1f} us")
print(f"gas pressure = {pressure_mTorr:.1f} mTorr at {gas_temp_K:.0f} K")
print(f"charge-exchange cross-section = {cross_section_A2:.0f} angstrom^2")
print(f"secondary electrons per ion = {secondary_yield:.1f}")
print("TESTS")
print(f"Child coefficient by shooting = {K_shoot:.5f}, formula = {K_formula:.5f}")
print(f"s/s0 at pulse end, integrated balance = {s_balance:.5f}")
print("omega_pi*t, s/s0 formula, s/s0 moving sheets, difference in %")
for tau in (1, 3, 10, 30, 100, 300):
    sheet = np.interp(tau, taus, edge)
    print(f"{tau:5d} {growth(tau):8.4f} {sheet:8.4f} {100*(sheet/growth(tau)-1):7.2f}")
print(f"largest difference = {100*deviation[worst]:.2f} % at omega_pi*t = {taus[worst]:.2f}")
print(f"late d(s/s0)^3/d(omega_pi t), sheets = {late_rate:.4f}, law = {2/3:.4f}")
print(f"late sheath content, sheets/Child = {content_ratio:.4f}")
print(f"late impact speed, sheets/u0 = {impact_speed:.4f}")
print("EXAMPLE")
print(f"matrix sheath s0 = {s0*bohr_cm:.3f} cm = {s0*bohr_m*1e10:.3e} angstrom")
print(f"omega_pi = {omega_pi/time_us:.2f} rad/us")
print(f"omega_pi*t at pulse end = {tau_pulse:.2f}")
print(f"full-energy ion speed u0 = {u0*speed_km_s:.1f} km/s")
print(f"s/s0 at pulse end = {growth(tau_pulse):.4f}")
print(f"sheath at pulse end = {s_end*bohr_cm:.3f} cm = {s_end*bohr_m*1e10:.3e} angstrom")
print(f"same from moving sheets = {edge_step[-1]*s0*bohr_cm:.3f} cm")
print(f"edge current density at t=0, law = {child_flux(s0)*to_mA_cm2:.2f} mA/cm^2")
print(f"edge current density at pulse end = {child_flux(s_end)*to_mA_cm2:.3f} mA/cm^2")
print(f"wall flux excess over edge flux = {100*2/3*(s0/s_end)**2:.2f} %")
print(f"ion transit time at pulse end, steady Child flow = {3*s_end/u0*time_us:.3f} us")
print(f"fluence landed by pulse end, law = {fluence_formula:.3e} ions/cm^2")
print(f"fluence landed by pulse end, moving sheets = {fluence_sheets:.3e} ions/cm^2")
print("NEGLECTED EFFECTS")
print(f"edge speed at pulse end = {edge_speed_end*speed_km_s:.2f} km/s")
print(f"Bohm speed = {u_bohm*speed_km_s:.2f} km/s")
print(f"thickness change if plasma already drifts at Bohm speed, balance estimate = {100*(s_with_bohm/s_balance-1):.2f} %")
print(f"edge speed equals Bohm speed at t = {t_stop_us:.2f} us, s = {s_stop*bohr_cm:.2f} cm")
print(f"thickness change from {rise_us:.1f} us rise = {100*(edge_rise[-1]/edge_step[-1]-1):.2f} %")
print(f"charge-exchange mean free path = {free_path_cm:.1f} cm")
print(f"chance of collision across final sheath = {100*collided:.1f} %")
print(f"Debye length / s0 = {100*debye/s0:.2f} %")
print(f"electron response time 1/omega_pe = {time_s/omega_pe*1e9:.3f} ns")
print(f"secondary/ion density at half voltage = {100*secondary_yield/np.sqrt(M):.2f} %")
print("success")
```

It prints:

```
INPUTS (rough typical values)
target voltage V0 = 20.0 kV
plasma density n0 = 1.0e+10 cm^-3
ion mass (N2+) = 28.0 u
electron temperature = 2.0 eV
pulse length = 2.0 us
gas pressure = 0.2 mTorr at 300 K
charge-exchange cross-section = 30 angstrom^2
secondary electrons per ion = 3.0
TESTS
Child coefficient by shooting = 0.44446, formula = 0.44444
s/s0 at pulse end, integrated balance = 3.24894
omega_pi*t, s/s0 formula, s/s0 moving sheets, difference in %
    1   1.1856   1.1663   -1.63
    3   1.4422   1.4772    2.42
   10   1.9718   2.0295    2.92
   30   2.7589   2.8164    2.08
  100   4.0750   4.1226    1.17
  300   5.8578   5.8947    0.63
largest difference = -4.11 % at omega_pi*t = 0.43
late d(s/s0)^3/d(omega_pi t), sheets = 0.6731, law = 0.6667
late sheath content, sheets/Child = 1.0084
late impact speed, sheets/u0 = 0.9955
EXAMPLE
matrix sheath s0 = 1.487 cm = 1.487e+08 angstrom
omega_pi = 24.97 rad/us
omega_pi*t at pulse end = 49.94
full-energy ion speed u0 = 371.3 km/s
s/s0 at pulse end = 3.2489
sheath at pulse end = 4.830 cm = 4.830e+08 angstrom
same from moving sheets = 4.911 cm
edge current density at t=0, law = 13.22 mA/cm^2
edge current density at pulse end = 1.252 mA/cm^2
wall flux excess over edge flux = 6.32 %
ion transit time at pulse end, steady Child flow = 0.390 us
fluence landed by pulse end, law = 4.525e+10 ions/cm^2
fluence landed by pulse end, moving sheets = 4.602e+10 ions/cm^2
NEGLECTED EFFECTS
edge speed at pulse end = 7.82 km/s
Bohm speed = 2.63 km/s
thickness change if plasma already drifts at Bohm speed, balance estimate = -6.50 %
edge speed equals Bohm speed at t = 10.52 us, s = 8.33 cm
thickness change from 0.2 us rise = -1.95 %
charge-exchange mean free path = 51.8 cm
chance of collision across final sheath = 8.9 %
Debye length / s0 = 0.71 %
electron response time 1/omega_pe = 0.177 ns
secondary/ion density at half voltage = 1.33 %
success
```
